# Injection-Locking Half-Range of a Semiconductor Laser with Amplitude-Phase Coupling: verification in Python

```python
"""Steady-state injection-locking half-range of a semiconductor laser.

Result under test: for weak injection, locked steady states near the
free-running power exist for |w_inj - w_0| <= K, with
    K = k*sqrt(1 + alpha^2),
    k = (1 - R)/(sqrt(R)*tau_rt)*sqrt(P_inj/P_out),  tau_rt = 2*n_g*L/c.
R: facet power reflectance; alpha: amplitude-phase coupling factor;
P_inj: injected power in the mode; P_out: front-facet output power.
Time factor exp(+i w t); gain is a positive imaginary part of the index.
Rate-equation state: x = ln(field/free-running field), phi = slave phase
minus injected phase, m = linear gain rate minus its free-running value.
"""
import math
import numpy as np
from scipy.constants import c, hbar, pi
from scipy.integrate import solve_ivp
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq

# Rough typical values for an uncoated 1550 nm InGaAsP/InP laser
wavelength, length = 1550e-9, 300e-6
n_phase, n_group = 3.4, 3.7
alpha = 4.0
p_out, p_inj, p_strong = 5e-3, 10e-9, 1e-6
internal_loss = 1500.0                 # 1/m
width, thickness, confinement = 2e-6, 0.2e-6, 0.3
diff_gain = 2.5e-20                    # m^2, material
tau_carrier = 1e-9                     # s
compression_volume = 1e-23             # m^3
n_sp = 2.0                             # spontaneous-emission factor
thermal_shift = 0.1e-9                 # m/K

R = ((n_phase - 1) / (n_phase + 1))**2
tau_rt = 2 * n_group * length / c
v_g = c / n_group
mirror_loss = math.log(1 / R) / length
gamma = v_g * (mirror_loss + internal_loss)
photon_energy = hbar * 2 * pi * c / wavelength
S0 = 2 * p_out / (photon_energy * v_g * mirror_loss)
volume = length * width * thickness
a = v_g * confinement * diff_gain / volume
compression = compression_volume * confinement / volume
theta = math.atan(alpha)
widening = math.sqrt(1 + alpha**2)


def adler_rate(power):
    return (1 - R) / (math.sqrt(R) * tau_rt) * math.sqrt(power / p_out)


k = adler_rate(p_inj)
K = k * widening
MHZ = 2 * pi * 1e6

# ---------- Maxwell slab: alpha is given; no rate equation, no assumed k ----
mode_number = round(2 * n_phase * length / wavelength)
w_ref = mode_number * pi * c / (n_phase * length)
gain_to_index = 1 / (2 * w_ref / c * length)


def inverse_reflection(trip_phase, gain, coupling, gain_change):
    """Incoming over outgoing wave amplitude at the front of the slab."""
    w = w_ref + trip_phase / tau_rt
    n = n_phase + (n_group - n_phase) * (w - w_ref) / w_ref
    n = n + gain_to_index * (1j * gain - coupling * gain_change)
    d = w / c * n * length
    E = np.cos(d) + 1j * np.sin(d) / n
    H = np.cos(d) + 1j * n * np.sin(d)
    return (E + H) / (E - H)


def solve_two_real(f, p, q):
    """Newton solution of complex f(p, q) = 0 for real p and q."""
    s = 1e-6
    for _ in range(12):
        f0 = f(p, q)
        fp = (f(p + s, q) - f(p - s, q)) / (2 * s)
        fq = (f(p, q + s) - f(p, q - s)) / (2 * s)
        dp = -np.imag(f0 * np.conj(fq)) / np.imag(fp * np.conj(fq))
        dq = -np.imag(f0 * np.conj(fp)) / np.imag(fq * np.conj(fp))
        p, q = p + dp, q + dq
    assert np.max(np.abs(f(p, q))) < 1e-9
    return p, q


# Free-running laser: outgoing waves with no incoming wave
phase_th, gain_th = solve_two_real(
    lambda p, q: inverse_reflection(p, q, 0.0, 0.0), 0.0, math.log(1 / R))


def slab_half_range(coupling):
    chi = np.linspace(0, 2 * pi, 2001)
    target = math.sqrt(p_inj / p_out) * np.exp(-1j * chi)
    p, _ = solve_two_real(
        lambda p, q: inverse_reflection(p, q, coupling, q - gain_th) - target,
        phase_th + 0 * chi, gain_th + 0 * chi)
    return (p.max() - p.min()) / (2 * tau_rt)


slab = {al: slab_half_range(al) for al in (0.0, 2.0, 4.0, 6.0)}
for al, value in slab.items():
    assert abs(value / (k * math.sqrt(1 + al**2)) - 1) < 5e-3


# ---------- Full nonlinear rate equations -----------------------------------
def rhs(t, state, detuning, rate, eps):
    x, phi, m = state
    S = S0 * math.exp(2 * x)
    G = (gamma * (1 + eps * S0) + m) / (1 + eps * S)
    drive = rate * math.exp(-x)
    return [0.5 * (G - gamma) + drive * math.cos(phi),
            0.5 * alpha * m - detuning - drive * math.sin(phi),
            a * (gamma * S0 - G * S) - m / tau_carrier]


def steady(phi, rate, eps=0.0):
    """Locked state with given phase; returns state and its detuning."""
    def m_of(x):
        S = S0 * math.exp(2 * x)
        G = gamma - 2 * rate * math.exp(-x) * math.cos(phi)
        return G * (1 + eps * S) - gamma * (1 + eps * S0)
    x = brentq(lambda y: rhs(0, (y, phi, m_of(y)), 0, rate, eps)[2],
               -0.3, 0.3, xtol=1e-14)
    state = np.array([x, phi, m_of(x)])
    return state, rhs(0, state, 0.0, rate, eps)[1]


def edges(rate, eps=0.0):
    phis = np.linspace(-pi, pi, 1441)
    det = np.array([steady(p, rate, eps)[1] for p in phis])
    return det.min(), det.max(), phis[det.argmin()]


low, high, phi_low = edges(k)
low_c, high_c, _ = edges(k, compression)
assert abs(-low / K - 1) < 3e-3 and abs(high / K - 1) < 3e-3
# The amplitude correction to an edge must vanish linearly with injection
low_big, high_big, _ = edges(10 * k)
asym = (high + low) / K
asym_big = (high_big + low_big) / (10 * K)
assert abs(asym_big / asym - 10) < 1.0

edge_state, edge_det = steady(phi_low, k)
index_part = 0.5 * alpha * edge_state[2]
direct_part = -k * math.exp(-edge_state[0]) * math.sin(phi_low)
assert abs(index_part / direct_part / alpha**2 - 1) < 0.05


# ---------- Time integration: locking inside, beating outside ---------------
def evolve(detuning):
    t = np.linspace(0, 150e-9, 15001)
    # Steps are bounded to resolve the relaxation oscillation
    sol = solve_ivp(rhs, (0, t[-1]), [0.0, 0.0, 0.0], method="DOP853",
                    t_eval=t, args=(detuning, k, 0.0),
                    first_step=1e-13, max_step=5e-11,
                    rtol=1e-8, atol=[1e-9, 1e-9, 10.0])
    assert sol.success
    return t, sol.y[1]


beats = []
for sign in (-1, 1):
    t, phi = evolve(0.97 * sign * K)
    assert np.ptp(phi[-1000:]) < 1e-3
    t, phi = evolve(1.25 * sign * K)
    late = t > 30e-9
    swept, t = -sign * phi[late], t[late]
    assert np.all(np.diff(swept) > 0)
    turns = np.arange(math.ceil(swept[0] / (2 * pi)),
                      math.floor(swept[-1] / (2 * pi)) + 1)
    times = np.interp(2 * pi * turns, swept, t)
    beats.append(2 * pi * (len(turns) - 1) / (times[-1] - times[0]))
beat_formula = math.sqrt((1.25 * K)**2 - K**2)
assert all(abs(b / beat_formula - 1) < 0.02 for b in beats)


# ---------- Stability, which the half-range itself does not include ---------
def jacobian(state, detuning, rate, eps=0.0):
    steps = np.array([1e-5, 1e-5, 1e5])
    J = np.empty((3, 3))
    for j in range(3):
        d = np.zeros(3)
        d[j] = steps[j]
        J[:, j] = (np.array(rhs(0, state + d, detuning, rate, eps))
                   - np.array(rhs(0, state - d, detuning, rate, eps))
                   ) / (2 * steps[j])
    scale = np.array([1.0, 1.0, 1e10])   # comparable sizes of the variables
    return J * scale[None, :] / scale[:, None]


sines = (np.arange(200) + 0.5) / 100 - 1


def spectra(rate, eps=0.0, other_branch=False):
    result = []
    for s in sines:
        u = math.asin(s)
        u = pi - u if other_branch else u
        state, det = steady(u - theta, rate, eps)
        result.append(np.linalg.eigvals(jacobian(state, det, rate, eps)))
    return np.array(result)


def stable_fraction(rate, eps=0.0, other_branch=False):
    ev = spectra(rate, eps, other_branch)
    return np.mean(ev.real.max(axis=1) < 0)


free = jacobian(np.zeros(3), 0.0, 0.0)
free_c = jacobian(np.zeros(3), 0.0, 0.0, compression)
damping, damping_c = -np.trace(free), -np.trace(free_c)
relax = np.abs(np.linalg.eigvals(free).imag).max()
assert abs(damping / (1 / tau_carrier + a * S0) - 1) < 1e-3

ev = spectra(k)
oscillating = ev[np.arange(len(ev)), np.abs(ev.imag).argmax(axis=1)].real
predicted = -damping / 2 - K / 2 * np.cos(np.arcsin(sines) - 2 * theta)
assert np.max(np.abs(oscillating - predicted)) < 0.05 * K / 2

frac_weak = stable_fraction(k)
frac_weak_c = stable_fraction(k, compression)
frac_saddle = stable_fraction(k, other_branch=True)
assert frac_weak == 1.0 and frac_saddle == 0.0
assert stable_fraction(0.85 * damping / widening) == 1.0
assert stable_fraction(1.15 * damping / widening) < 1.0
k_strong = adler_rate(p_strong)
frac_strong = stable_fraction(k_strong)
frac_strong_c = stable_fraction(k_strong, compression)
assert frac_strong < 1.0
p_limit = p_inj * (damping / K)**2


# ---------- Spontaneous-emission phase noise at the centre of the range -----
def phase_variance(rate):
    state, det = steady(-theta, rate)
    q = n_sp * gamma / (2 * S0)
    J = jacobian(state, det, rate)
    return solve_continuous_lyapunov(J, -np.diag([q, q, 0.0]))[1, 1]


slow_variance = (1 + alpha**2) * n_sp * gamma / (4 * S0 * K / 100)
assert abs(phase_variance(k / 100) / slow_variance - 1) < 0.02
rms_phase = math.sqrt(phase_variance(k))

half_wavelength = K / (2 * pi) * wavelength**2 / c
print(f"wavelength {wavelength*1e9:.0f} nm, length {length*1e6:.0f} um")
print(f"phase index {n_phase}, group index {n_group}, alpha {alpha}")
print(f"output {p_out*1e3:.1f} mW, injected {p_inj*1e9:.1f} nW")
print(f"power ratio P_inj/P_out {p_inj/p_out:.2e}")
print(f"internal loss {internal_loss/100:.0f} 1/cm")
print(f"active width {width*1e6:.1f} um, thickness {thickness*1e6:.1f} um")
print(f"confinement {confinement}, carrier lifetime {tau_carrier*1e9:.1f} ns")
print(f"differential gain {diff_gain*1e4:.2e} cm^2")
print(f"facet reflectance R {R:.4f}")
print(f"round-trip time {tau_rt*1e12:.3f} ps")
print(f"mode spacing {1e-9/tau_rt:.1f} GHz")
print(f"mirror loss {mirror_loss/100:.2f} 1/cm")
print(f"photon loss rate {gamma*1e-9:.1f} 1/ns")
print(f"photon number {S0:.3e}")
print(f"gain rate per carrier a {a:.1f} 1/s")
print(f"coupling rate (1-R)/(sqrt(R) tau_rt) {k*math.sqrt(p_out/p_inj)*1e-9:.2f} 1/ns")
print(f"k {k*1e-9:.4f} rad/ns, K {K*1e-9:.4f} rad/ns")
print(f"Adler half-range {k/MHZ:.2f} MHz")
print(f"widening sqrt(1+alpha^2) {widening:.4f}")
print(f"widened half-range {K/MHZ:.2f} MHz = {half_wavelength*1e12:.3f} pm")
for al, value in slab.items():
    print(f"Maxwell slab, alpha {al:.0f}: half-range {value/MHZ:.2f} MHz, "
          f"ratio to alpha 0 {value/slab[0.0]:.4f}")
print(f"rate-equation edges {low/MHZ:.2f} and {high/MHZ:.2f} MHz")
print(f"edge asymmetry (high+low)/K {asym:.2e}; at 10 k {asym_big:.2e}")
print(f"lower edge: phase {math.degrees(phi_low):.2f} deg")
print(f"lower edge: gain change {edge_state[2]*1e-9:.4f} 1/ns")
print(f"lower edge: ln field change {edge_state[0]:.2e}")
print(f"lower edge: gain-index part {index_part/MHZ:.2f} MHz")
print(f"lower edge: direct part {direct_part/MHZ:.2f} MHz")
print(f"beat at -1.25 K and +1.25 K: {beats[0]/MHZ:.2f}, {beats[1]/MHZ:.2f} MHz")
print(f"beat from sqrt(detuning^2-K^2) {beat_formula/MHZ:.2f} MHz")
print(f"relaxation frequency {relax/(2*pi)*1e-9:.3f} GHz")
print(f"damping Gamma {damping*1e-9:.3f} 1/ns, compressed {damping_c*1e-9:.3f} 1/ns")
print(f"injected power where K = Gamma {p_limit*1e9:.1f} nW")
print(f"stable fraction at {p_inj*1e9:.0f} nW: {frac_weak:.3f}, compressed {frac_weak_c:.3f}")
print(f"stable fraction of other branch {frac_saddle:.3f}")
print(f"half-range at {p_strong*1e6:.0f} uW {k_strong*widening/MHZ:.1f} MHz")
print(f"stable fraction at {p_strong*1e6:.0f} uW: {frac_strong:.3f}, compressed {frac_strong_c:.3f}")
print(f"gain compression epsilon*S0 {compression*S0:.4f}")
print(f"edges with compression {low_c/MHZ:.2f} and {high_c/MHZ:.2f} MHz")
print(f"spontaneous-emission factor {n_sp:.1f}")
print(f"rms phase noise at range centre {rms_phase:.3f} rad")
print(f"thermal wavelength shift {thermal_shift*1e9:.2f} nm/K")
print(f"temperature change equal to half-range {half_wavelength/thermal_shift*1e3:.2f} mK")
print("OK")
```

Running it gives:

```
wavelength 1550 nm, length 300 um
phase index 3.4, group index 3.7, alpha 4.0
output 5.0 mW, injected 10.0 nW
power ratio P_inj/P_out 2.00e-06
internal loss 15 1/cm
active width 2.0 um, thickness 0.2 um
confinement 0.3, carrier lifetime 1.0 ns
differential gain 2.50e-16 cm^2
facet reflectance R 0.2975
round-trip time 7.405 ps
mode spacing 135.0 GHz
mirror loss 40.41 1/cm
photon loss rate 449.0 1/ns
photon number 2.383e+05
gain rate per carrier a 5064.1 1/s
coupling rate (1-R)/(sqrt(R) tau_rt) 173.92 1/ns
k 0.2460 rad/ns, K 1.0141 rad/ns
Adler half-range 39.15 MHz
widening sqrt(1+alpha^2) 4.1231
widened half-range 161.40 MHz = 1.293 pm
Maxwell slab, alpha 0: half-range 39.15 MHz, ratio to alpha 0 1.0000
Maxwell slab, alpha 2: half-range 87.53 MHz, ratio to alpha 0 2.2361
Maxwell slab, alpha 4: half-range 161.41 MHz, ratio to alpha 0 4.1232
Maxwell slab, alpha 6: half-range 238.12 MHz, ratio to alpha 0 6.0831
rate-equation edges -161.24 and 161.56 MHz
edge asymmetry (high+low)/K 1.94e-03; at 10 k 1.94e-02
lower edge: phase 14.00 deg
lower edge: gain change -0.4768 1/ns
lower edge: ln field change 9.71e-04
lower edge: gain-index part -151.78 MHz
lower edge: direct part -9.46 MHz
beat at -1.25 K and +1.25 K: 121.10, 120.82 MHz
beat from sqrt(detuning^2-K^2) 121.05 MHz
relaxation frequency 3.700 GHz
damping Gamma 2.207 1/ns, compressed 4.859 1/ns
injected power where K = Gamma 47.4 nW
stable fraction at 10 nW: 1.000, compressed 1.000
stable fraction of other branch 0.000
half-range at 1 uW 1614.0 MHz
stable fraction at 1 uW: 0.125, compressed 0.245
gain compression epsilon*S0 0.0060
edges with compression -160.50 and 160.81 MHz
spontaneous-emission factor 2.0
rms phase noise at range centre 0.165 rad
thermal wavelength shift 0.10 nm/K
temperature change equal to half-range 12.93 mK
OK
```
